# Slowing of oxygen diffusion by reversible trapping at immobile solute: test program

```python
"""Reversible trapping of dilute oxygen by immobile solute.

Result under test: D_eff = D / (1 + K*S) when K*f << 1.
f = free oxygen, b = bound oxygen, S = total solute (all per host atom),
K = b / (f*(S-b)), D = diffusivity of free oxygen.
At finite trap filling the local slowing is 1 + K*S/(1+K*f)**2.
The tests integrate separate balances for free and bound oxygen with a
finite exchange rate; local equilibrium is not imposed on them.
Example: oxygen in niobium with 1% titanium, rough typical parameters.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

S = 0.01
K = 500.0
slowing = 1.0 + K * S


def local_slowing(free):
    return 1.0 + K * S / (1.0 + K * free) ** 2


# Balances in units of foil thickness L and time L^2/D.
# g = f/f_ref and h = b/f_ref; release_rate is in units of D/L^2.
n_cells = 60


def exchange(g, h, f_ref, release_rate):
    return release_rate * (K * g * (S - f_ref * h) - h)


def permeation(f_entry, release_rate, t_end):
    """Return time lag and final exit flux of an initially empty foil."""
    def rhs(t, y):
        g, h = y[:n_cells], y[n_cells:2 * n_cells]
        flux = np.empty(n_cells + 1)
        flux[0] = 2 * n_cells * (1.0 - g[0])
        flux[1:-1] = n_cells * (g[:-1] - g[1:])
        flux[-1] = 2 * n_cells * g[-1]
        trap = exchange(g, h, f_entry, release_rate)
        dg = n_cells * (flux[:-1] - flux[1:]) - trap
        return np.concatenate([dg, trap, [flux[-1]]])

    sol = solve_ivp(rhs, (0.0, t_end), np.zeros(2 * n_cells + 1),
                    method="BDF", rtol=1e-7, atol=1e-9)
    assert sol.success
    exit_flux = 2 * n_cells * sol.y[n_cells - 1, -1]
    return t_end - sol.y[-1, -1] / exit_flux, exit_flux


def wave_slowing(f_background, release_rate=1.0e4):
    """Slowing measured from decay of a small wave in a closed slab."""
    x = (np.arange(n_cells) + 0.5) / n_cells
    wave = np.cos(np.pi * x)
    g0 = 1.0 + 0.01 * wave
    h0 = K * S * g0 / (1.0 + K * f_background * g0)

    def rhs(t, y):
        g, h = y[:n_cells], y[n_cells:]
        flux = np.zeros(n_cells + 1)
        flux[1:-1] = n_cells * (g[:-1] - g[1:])
        trap = exchange(g, h, f_background, release_rate)
        dg = n_cells * (flux[:-1] - flux[1:]) - trap
        return np.concatenate([dg, trap])

    sol = solve_ivp(rhs, (0.0, 0.4), np.concatenate([g0, h0]),
                    method="BDF", t_eval=[0.1, 0.4],
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    amplitude = wave @ sol.y[:n_cells]
    decay_rate = np.log(amplitude[0] / amplitude[1]) / 0.3
    return np.pi ** 2 / decay_rate


# Example inputs (material values are rough).
T = 1200.0                    # K
D_free = 2.0e-7               # cm^2/s
L_foil = 1.0e-2               # cm
f_entry = 1.0e-6              # free oxygen per host atom
lattice = 0.33e-7             # cm
D_solute = 1.0e-16            # cm^2/s
f_solubility = 0.02           # free oxygen per Nb beside NbO
oxide_gap = 1.25              # eV per O, TiO more stable than NbO

# Permeation: transient slowed, steady flux unchanged.
lag_free, flux_free = permeation(f_entry, 0.0, 3.0)
lag_trap, flux_trap = permeation(f_entry, 1.0e3, 10.0)
assert abs(lag_free * 6.0 - 1.0) < 3e-3
assert abs(lag_trap / lag_free / slowing - 1.0) < 3e-3
assert abs(flux_free - 1.0) < 1e-3
assert abs(flux_trap - 1.0) < 1e-3

# Local slowing from nearly empty to largely filled traps.
fillings = [5.0e-4, 0.5, 2.0]
measured = [wave_slowing(value / K) for value in fillings]
for value, result in zip(fillings, measured):
    assert abs(result / local_slowing(value / K) - 1.0) < 5e-3

# Octahedral sites of a periodic bcc crystal, lengths in lattice parameters.
size = 7
cells = np.array(list(np.ndindex(size, size, size)), dtype=float)
atom_basis = np.array([[0, 0, 0], [.5, .5, .5]])
site_basis = np.array([[.5, 0, 0], [0, .5, 0], [0, 0, .5],
                       [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
atoms = (cells[:, None] + atom_basis).reshape(-1, 3)
sites = (cells[:, None] + site_basis).reshape(-1, 3)
distance2 = np.zeros((len(atoms), len(sites)))
for axis in range(3):
    delta = atoms[:, None, axis] - sites[None, :, axis]
    delta -= size * np.round(delta / size)
    distance2 += delta ** 2
nearest = np.isclose(distance2, distance2.min())
sites_per_atom = len(sites) / len(atoms)
sites_per_solute = int(nearest[0].sum())
atoms_per_site = int(nearest[:, 0].sum())
assert np.all(nearest.sum(axis=1) == 6)
assert np.all(nearest.sum(axis=0) == 2)
assert sites_per_atom == 3

# Binding energy implied by K, checked by a sum over every site.
kT = k_boltzmann * T / e_charge
site_ratio = sites_per_solute / sites_per_atom
binding = kT * np.log(K / site_ratio)
weights = np.where(nearest[0], np.exp(binding / kT), 1.0)
bound_weight = weights[nearest[0]].sum()
free_weight = weights[~nearest[0]].sum()
K_enumerated = bound_weight / free_weight * len(atoms)
# One solute in a finite cell removes a fraction 2/len(atoms) of free sites.
assert abs(K_enumerated / K - 1.0) < 5e-3

# Random solute pairs: a site lies midway between two atoms of one sublattice.
# The functions and samples below give total/free oxygen, 1 + bound/free. This
# equals the slowing only if the diffusivity of free oxygen is unchanged.
# Without extra binding it exceeds 1 + K*S only because bound oxygen is divided
# by the free-site fraction (1-S)**2; that rise is not an effect of pairs.
w = np.exp(binding / kT)


def random_alloy_slowing(pair_weight):
    bound = 2 * S * (1 - S) * w + S ** 2 * pair_weight
    return 1.0 + bound / (1 - S) ** 2


pair_same = random_alloy_slowing(w)
pair_additive = random_alloy_slowing(w ** 2)
rng = np.random.default_rng(12345)
solute_map = (rng.random((2, 100, 100, 100)) < S).astype(np.int8)
counts = np.zeros(3)
for axis in (1, 2, 3):
    neighbours = solute_map + np.roll(solute_map, 1, axis=axis)
    counts += np.bincount(neighbours.ravel(), minlength=3)
sampled_same = 1.0 + (counts[1] + counts[2]) * w / counts[0]
sampled_additive = 1.0 + (counts[1] * w + counts[2] * w ** 2) / counts[0]
# About 600 pairs give a sampling error near 2 percent in the additive case.
assert abs(sampled_same / pair_same - 1.0) < 0.04
assert abs(sampled_additive / pair_additive - 1.0) < 0.10

# Rough precipitation threshold, with ideal dilute solute.
f_threshold = f_solubility * np.exp(-oxide_gap / kT) / S


def oxide_balance(log_f):
    """Free energy of dissolved Ti + O relative to TiO, in eV."""
    energy_nbo = -3.20
    energy_tio = energy_nbo - oxide_gap
    oxygen = energy_nbo + kT * (log_f - np.log(f_solubility))
    titanium = kT * np.log(S)
    return oxygen + titanium - energy_tio


root = np.exp(brentq(oxide_balance, -40.0, 0.0))
assert abs(root / f_threshold - 1.0) < 1e-8
assert f_entry < f_threshold

# Worked example and sizes of neglected effects.
b_entry = K * S * f_entry / (1.0 + K * f_entry)
D_eff = D_free / slowing
lag_free_s = L_foil ** 2 / (6 * D_free)
lag_trap_s = L_foil ** 2 / (6 * D_eff)
solute_density = 2 * S / lattice ** 3
capture_rate = 4 * np.pi * lattice * D_free * solute_density
release_rate_s = capture_rate / (K * S)
solute_shift = np.sqrt(2 * D_solute * lag_trap_s) * 1e7
assert 1 / release_rate_s < 1e-6 * lag_trap_s
assert solute_shift * 1e-7 < 1e-3 * L_foil


def slowing_at(temperature):
    thermal = k_boltzmann * temperature / e_charge
    return 1.0 + S * site_ratio * np.exp(binding / thermal)


print(f"Solute fraction S: {S:.3f} per host atom")
print(f"Equilibrium constant K: {K:.0f} (dimensionless)")
print(f"Bound/free ratio, dilute limit K*S: {K*S:.3f}")
print(f"Slowing factor D/D_eff: {slowing:.3f}")
print(f"D_eff/D: {1/slowing:.4f}")
print(f"Computed lag without traps: {lag_free:.5f} L^2/D")
print(f"Computed lag with traps: {lag_trap:.5f} L^2/D")
print(f"Ratio of computed lags: {lag_trap/lag_free:.4f}")
print(f"Steady flux without traps: {flux_free:.5f} D*f_entry/L")
print(f"Steady flux with traps: {flux_trap:.5f} D*f_entry/L")
for value, result in zip(fillings, measured):
    print(f"K*f={value:.4f}: slowing from wave {result:.4f}, "
          f"formula {local_slowing(value/K):.4f}")
print(f"Temperature: {T:.0f} K; k_B*T: {kT:.5f} eV")
print(f"Rough free-oxygen diffusivity: {D_free:.2e} cm^2/s")
print(f"Effective diffusivity: {D_eff:.3e} cm^2/s")
print(f"Foil thickness: {L_foil*1e4:.0f} um")
print(f"Time lag without traps: {lag_free_s:.1f} s")
print(f"Time lag with traps: {lag_trap_s:.1f} s")
print(f"Free oxygen at entry: {f_entry:.3e} per host atom")
print(f"Bound oxygen at entry: {b_entry:.4e} per host atom")
print(f"Total oxygen at entry: {f_entry+b_entry:.4e} per host atom")
print(f"Fraction of solute occupied at entry: {b_entry/S:.3e}")
print(f"Local slowing at entry: {local_slowing(f_entry):.4f}")
print(f"Octahedral sites per host atom: {sites_per_atom:.0f}")
print(f"Nearest octahedral sites per solute: {sites_per_solute}")
print(f"Nearest host atoms per octahedral site: {atoms_per_site}")
print(f"Binding energy implied by K: {binding:.4f} eV")
print(f"Boltzmann weight of a trap site: {w:.1f}")
print(f"K from sum over sites: {K_enumerated:.2f}")
print(f"Slowing at 1100 K, same binding: {slowing_at(1100):.3f}")
print(f"Slowing at 1300 K, same binding: {slowing_at(1300):.3f}")
print(f"Random pairs, no extra binding: total/free oxygen {pair_same:.3f}")
print(f"Random pairs, additive binding: total/free oxygen {pair_additive:.3f}")
print(f"Sampled alloy, no extra binding: {sampled_same:.3f}")
print(f"Sampled alloy, additive binding: {sampled_additive:.3f}")
print(f"Rough lattice parameter: {lattice*1e7:.2f} nm")
print(f"Estimated capture time: {1/capture_rate:.2e} s")
print(f"Estimated release time: {1/release_rate_s:.2e} s")
print(f"Rough solute diffusivity: {D_solute:.1e} cm^2/s")
print(f"Solute displacement in trapped lag: {solute_shift:.2f} nm")
print(f"Rough oxygen solubility beside NbO: {f_solubility:.3f} per Nb")
print(f"Rough TiO-NbO stability gap: {oxide_gap:.2f} eV per O")
print(f"Rough free-oxygen threshold for TiO: {f_threshold:.1e} per Nb")
print(f"K*f at this threshold: {K*f_threshold:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Solute fraction S: 0.010 per host atom
Equilibrium constant K: 500 (dimensionless)
Bound/free ratio, dilute limit K*S: 5.000
Slowing factor D/D_eff: 6.000
D_eff/D: 0.1667
Computed lag without traps: 0.16669 L^2/D
Computed lag with traps: 0.99993 L^2/D
Ratio of computed lags: 5.9987
Steady flux without traps: 1.00000 D*f_entry/L
Steady flux with traps: 1.00000 D*f_entry/L
K*f=0.0005: slowing from wave 5.9972, formula 5.9950
K*f=0.5000: slowing from wave 3.2234, formula 3.2222
K*f=2.0000: slowing from wave 1.5561, formula 1.5556
Temperature: 1200 K; k_B*T: 0.10341 eV
Rough free-oxygen diffusivity: 2.00e-07 cm^2/s
Effective diffusivity: 3.333e-08 cm^2/s
Foil thickness: 100 um
Time lag without traps: 83.3 s
Time lag with traps: 500.0 s
Free oxygen at entry: 1.000e-06 per host atom
Bound oxygen at entry: 4.9975e-06 per host atom
Total oxygen at entry: 5.9975e-06 per host atom
Fraction of solute occupied at entry: 4.998e-04
Local slowing at entry: 5.9950
Octahedral sites per host atom: 3
Nearest octahedral sites per solute: 6
Nearest host atoms per octahedral site: 2
Binding energy implied by K: 0.5710 eV
Boltzmann weight of a trap site: 250.0
K from sum over sites: 501.46
Slowing at 1100 K, same binding: 9.260
Slowing at 1300 K, same binding: 4.270
Random pairs, no extra binding: total/free oxygen 6.076
Random pairs, additive binding: total/free oxygen 12.427
Sampled alloy, no extra binding: 6.063
Sampled alloy, additive binding: 12.372
Rough lattice parameter: 0.33 nm
Estimated capture time: 2.17e-08 s
Estimated release time: 1.08e-07 s
Rough solute diffusivity: 1.0e-16 cm^2/s
Solute displacement in trapped lag: 3.16 nm
Rough oxygen solubility beside NbO: 0.020 per Nb
Rough TiO-NbO stability gap: 1.25 eV per O
Rough free-oxygen threshold for TiO: 1.1e-05 per Nb
K*f at this threshold: 5.6e-03
ALL CHECKS PASSED
```
